# Surface density of states measured by a weakly coupled s-wave tip: a numerical check

```python
"""Result under test: for an s-wave tip the Bardeen matrix element is
M = -2 pi B psi(r0), so the low-bias conductance is
G/G0 = 4 pi^2 (2 pi B)^2 D_tip rho(r0, E_F).
psi: sample state continued through vacuum; r0: tip centre;
tip tail: B exp(-kappa r)/r; D_tip: density of the tip level at E_F;
rho: sample local density of states (LDOS) per spin.
Internal units: Hartree atomic units. Sample: tight-binding graphene with
energies counted from the Dirac point and Slater 2pz orbitals."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0

HA = sc.physical_constants["Hartree energy in eV"][0]
NM = sc.physical_constants["Bohr radius"][0] * 1e9
G0 = sc.physical_constants["conductance quantum"][0]
KB = sc.k / sc.e / HA

# Model inputs
work = 4.5 / HA
fermi = 0.3 / HA
hopping = 2.7 / HA
lattice = 0.246 / NM
zeta = 1.625                 # Slater-rule exponent of carbon 2p
height = 0.50 / NM
radius = 0.15 / NM
width = 4.0 / HA
bias = 0.020 / HA
temp_low, temp_room = 5.0, 300.0
phonon = 0.060 / HA

# Graphene geometry
a1 = lattice * np.array([1.0, 0.0])
a2 = lattice * np.array([0.5, np.sqrt(3) / 2])
recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
cell = abs(a1[0] * a2[1] - a1[1] * a2[0])
tau = (a1 + a2) / 3
bonds = np.array([tau, tau - a1, tau - a2])
G = np.array([i * recip[0] + j * recip[1]
              for i in range(-3, 4) for j in range(-3, 4)])
K = np.array([4 * np.pi / (3 * lattice), 0.0])
speed = np.sqrt(3) * lattice * hopping / 2
kappa = np.sqrt(2 * work)
kappa_K = np.sqrt(kappa**2 + K @ K)
sites = {"atom": np.zeros(2), "bond": tau / 2, "hollow": 2 * tau}


def orbital_ft(p, z):
    """Lateral Fourier transform of a normalized Slater 2pz orbital."""
    s = np.sqrt(p**2 + zeta**2)
    norm = np.sqrt(zeta**5 / np.pi)
    return norm * 2 * np.pi * zeta * z * (z * s + 1) / s**3 * np.exp(-s * z)


s_K = np.sqrt(K @ K + zeta**2)
join = brentq(lambda z: 1 / z + s_K / (1 + z * s_K) - s_K + kappa_K, 0.5, 8)


def structure(k):
    return np.exp(1j * k @ bonds.T).sum(axis=1)


def sample_wave(k, energy, xy, z):
    """Upper-band Bloch states in the vacuum, normalized per cell
    with the overlap between orbitals neglected."""
    p = k[:, None, :] + G[None, :, :]
    p2 = (p**2).sum(axis=2)
    k2 = 2 * (work + fermi - energy)
    decay = np.exp(-np.sqrt(k2[:, None] + p2) * (z - join))
    f = structure(k)
    u_b = -np.conj(f) / abs(f)
    mix = (1 + u_b[:, None] * np.exp(-1j * G @ tau)) / np.sqrt(2)
    coef = orbital_ft(np.sqrt(p2), join) / cell * decay * mix
    return (coef[:, None, :] @ np.exp(1j * p @ xy.T))[:, 0, :]


def ldos(energy, xy, z):
    """LDOS per spin from the constant-energy contours of both valleys."""
    angle = 2 * np.pi * np.arange(96) / 96
    unit = np.column_stack([np.cos(angle), np.sin(angle)])
    q = np.full(96, energy / speed)
    step = 1e-5

    def band(x):
        return hopping * abs(structure(K + x[:, None] * unit))

    for _ in range(8):
        slope = (band(q + step) - band(q - step)) / (2 * step)
        q = q - (band(q) - energy) / slope
    k = K + q[:, None] * unit
    psi = sample_wave(k, np.full(96, energy), xy[None, :], z)[:, 0]
    total = (q / slope * abs(psi)**2).sum() * 2 * np.pi / 96
    return 2 * cell / (2 * np.pi)**2 * total


# Test: orbital transform against direct radial quadrature
for p in (0.3, K[0]):
    direct = quad(lambda r: 2 * np.pi * r * j0(p * r)
                  * np.sqrt(zeta**5 / np.pi) * join
                  * np.exp(-zeta * np.hypot(r, join)), 0, 30, limit=200)[0]
    assert abs(direct / orbital_ft(p, join) - 1) < 1e-6

# Tip: s state of a spherical well, bound by the work function
q_tip = brentq(lambda x: x * np.cos(x) + kappa * radius * np.sin(x),
               np.pi / 2, np.pi) / radius
B = np.sqrt(kappa * q_tip**2 * np.exp(2 * kappa * radius)
            / (2 * np.pi * (q_tip**2 + kappa**2) * (1 + kappa * radius)))
depth = (q_tip**2 + kappa**2) / 2
# Test: radial diagonalization; the well edge lies midway between points
h = radius / 283.5
r_grid = h * np.arange(1, 3501)
e_tip, u_tip = eigh_tridiagonal(
    1 / h**2 - depth * (r_grid < radius), np.full(3499, -0.5 / h**2),
    select="i", select_range=(0, 0))
idx = np.searchsorted(r_grid, radius + 3)
B_grid = (abs(u_tip[idx, 0]) / np.sqrt(h) * np.exp(kappa * r_grid[idx])
          / np.sqrt(4 * np.pi))
assert abs(e_tip[0] / (-work) - 1) < 1e-3
assert abs(B_grid / B - 1) < 1e-3

# Test: Bardeen surface integral for s and pz tips above graphene
k_one = (K + fermi / speed * np.array([np.cos(0.4), np.sin(0.4)]))[None, :]
e_one = hopping * abs(structure(k_one))
kap = np.sqrt(2 * (work + fermi - e_one[0]))
axis = np.arange(-40, 40.01, 0.5)
X, Y = np.meshgrid(axis, axis)
offsets = np.column_stack([X.ravel(), Y.ravel()])
lateral2 = (offsets**2).sum(axis=1)


def tip_s(z):
    r = np.sqrt(lateral2 + (z - height)**2)
    return B * np.exp(-kap * r) / r


def tip_p(z):
    r = np.sqrt(lateral2 + (z - height)**2)
    return -B * (z - height) * (kap * r + 1) * np.exp(-kap * r) / r**3 / kap


def surface_element(tip, centre, plane):
    d = 2e-3
    pts = offsets + centre
    lo, mid, hi = [sample_wave(k_one, e_one, pts, plane + x)[0]
                   for x in (-d, 0, d)]
    dchi = (tip(plane + d) - tip(plane - d)) / (2 * d)
    flux = tip(plane) * (hi - lo) / (2 * d) - mid * dchi
    return 0.5 * flux.sum() * 0.5**2


dev_s, dev_p = 0.0, 0.0
for centre in (sites["atom"], sites["bond"], np.array([0.7, -0.4])):
    def at(z):
        return sample_wave(k_one, e_one, centre[None, :], z)[0, 0]
    value = at(height)
    slope_z = (at(height + 1e-3) - at(height - 1e-3)) / 2e-3
    for gap in (4.0, 6.0):
        m_s = surface_element(tip_s, centre, height - gap)
        m_p = surface_element(tip_p, centre, height - gap)
        dev_s = max(dev_s, abs(m_s / (-2 * np.pi * B * value) - 1))
        dev_p = max(dev_p, abs(m_p / (2 * np.pi * B * slope_z / kap) - 1))
assert dev_s < 2e-5 and dev_p < 2e-5

# Test: exact level splitting of two zero-range wells against 2|M|
k_even = brentq(lambda x: x - kappa - np.exp(-x * height) / height,
                0.1, 2, xtol=1e-14)
k_odd = brentq(lambda x: x - kappa + np.exp(-x * height) / height,
               0.3, 2, xtol=1e-14)
B_zero = np.sqrt(kappa / (2 * np.pi))
m_zero = 2 * np.pi * B_zero * B_zero * np.exp(-kappa * height) / height
split_ratio = (k_even**2 - k_odd**2) / 2 / (2 * m_zero)
assert abs(split_ratio - 1) < 1e-3

# Test: golden-rule conductance against exact scattering at a weak link
levels, vectors = eigh_tridiagonal(np.zeros(400), np.ones(399))
j = 250
end_dos = vectors[0, j]**2 / ((levels[j + 1] - levels[j - 1]) / 2)
energy, link = levels[j], 0.01
ph = np.exp(1j * np.arccos(energy / 2))
matrix = np.array([[energy - ph, -link * ph],
                   [-link, energy * ph - ph**2]])
amps = np.linalg.solve(matrix, np.array([1 / ph - energy, link]))
golden_ratio = 4 * np.pi**2 * link**2 * end_dos**2 / abs(amps[1])**2
assert abs(golden_ratio - 1) < 1e-3

# Test: contour LDOS against a smoothed sum over the whole Brillouin zone
n_grid, sigma, cut = 2000, 0.03 / HA, 0.17 / HA
frac = np.arange(n_grid) / n_grid
wave = np.exp(-2j * np.pi * frac)
bands = hopping * abs(1 + wave[:, None] + wave[None, :])
iu, iv = np.where(abs(bands - fermi) < cut)
k_sel = frac[iu][:, None] * recip[0] + frac[iv][:, None] * recip[1]
e_sel = bands[iu, iv]


def gauss(e):
    return (np.exp(-(e - fermi)**2 / (2 * sigma**2))
            / (sigma * np.sqrt(2 * np.pi)))


psi_sel = sample_wave(k_sel, e_sel, sites["atom"][None, :], height)[:, 0]
zone_sum = (gauss(e_sel) * abs(psi_sel)**2).sum() / n_grid**2
nodes, weights = np.polynomial.legendre.leggauss(40)
contour_sum = cut * sum(w * gauss(fermi + cut * x)
                        * ldos(fermi + cut * x, sites["atom"], height)
                        for x, w in zip(nodes, weights))
zone_ratio = zone_sum / contour_sum
assert abs(zone_ratio - 1) < 2e-3


def dirac_estimate(e):
    """Leading LDOS above an atom, for energies close to the Dirac point."""
    c = orbital_ft(K[0], join) / cell
    kz = np.sqrt(2 * (work + fermi - e) + K @ K)
    return (cell * e / (2 * np.pi * speed**2) * 9 * c**2
            * np.exp(-2 * kz * (height - join)))


small = 0.003 / HA
assert abs(dirac_estimate(small) / ldos(small, sites["atom"], height) - 1) < 0.02

# Worked example
rho = {name: ldos(fermi, xy, height) for name, xy in sites.items()}
tip_dos = 2 / (np.pi * width)
transmission = 4 * np.pi**2 * (2 * np.pi * B)**2 * tip_dos * rho["atom"]
conductance = transmission * G0
current = conductance * bias * HA
dz = 0.01
decay_rate = -np.log(ldos(fermi, sites["atom"], height + dz)
                     / ldos(fermi, sites["atom"], height - dz)) / (2 * dz)
assert abs(decay_rate / (2 * kappa_K) - 1) < 0.05
z_hollow = brentq(lambda z: np.log(ldos(fermi, sites["hollow"], z)
                                   / rho["atom"]), join + 0.5, height)


# Size of neglected effects
def bias_change(v):
    x, w = np.polynomial.legendre.leggauss(8)
    vals = [ldos(fermi + v * (1 + t) / 2, sites["atom"], height) for t in x]
    return (w @ np.array(vals)) / 2 / rho["atom"] - 1


def thermal_change(temp):
    x = np.linspace(-10, 10, 41)
    w = 1 / (4 * np.cosh(x / 2)**2)
    vals = [ldos(fermi + t * KB * temp, sites["atom"], height) for t in x]
    return (w @ np.array(vals)) / w.sum() / rho["atom"] - 1


plus, minus = bias_change(bias), bias_change(-bias)
assert abs(bias_change(bias / 2) / plus - 0.5) < 0.05
kappa_tilt = np.sqrt(kappa_K**2 + bias)
tilt = np.exp(-2 * (kappa_tilt - kappa_K) * (height - join)) - 1
free_gap = height - radius - join
image = np.log(2) / free_gap
kappa_image = np.sqrt(2 * max(work - image, 0) + K @ K)
image_gain = np.exp(2 * free_gap * (kappa_K - kappa_image))
centre_gain = np.exp(2 * (kappa_K - kappa) * (height - join))
at_atom = [sample_wave(k_one, e_one, sites["atom"][None, :], height + x)[0, 0]
           for x in (-1e-3, 0, 1e-3)]
p_gain = abs((at_atom[2] - at_atom[0]) / 2e-3 / kap / at_atom[1])**2

unit_rho = 1 / (HA * NM**3)
print(f"work function: {work*HA:.2f} eV")
print(f"Fermi level above Dirac point: {fermi*HA:.2f} eV")
print(f"hopping: {hopping*HA:.2f} eV")
print(f"lattice constant: {lattice*NM:.3f} nm")
print(f"Slater exponent: {zeta:.3f} 1/bohr")
print(f"tip-centre height: {height*NM:.2f} nm")
print(f"tip-well radius: {radius*NM:.2f} nm")
print(f"tip-level full width: {width*HA:.1f} eV")
print(f"bias: {bias*HA*1e3:.0f} mV")
print(f"temperature: {temp_low:.0f} K")
print(f"kappa: {kappa/NM:.2f} 1/nm")
print(f"K wave vector: {K[0]/NM:.2f} 1/nm")
print(f"decay constant at K: {kappa_K/NM:.2f} 1/nm")
print(f"band velocity times hbar: {speed*HA*NM:.3f} eV nm")
print(f"vacuum joining height: {join*NM:.3f} nm")
print(f"tip-well wave number q: {q_tip/NM:.2f} 1/nm")
print(f"tip-well depth: {depth*HA:.2f} eV")
print(f"tip amplitude B: {B:.4f} bohr^-1/2")
print(f"tip density at E_F: {tip_dos/HA:.4f} 1/eV")
for name in sites:
    print(f"LDOS per spin, {name}: {rho[name]*unit_rho:.3e} 1/(eV nm^3)")
print(f"LDOS ratio bond/atom: {rho['bond']/rho['atom']:.4f}")
print(f"LDOS ratio hollow/atom: {rho['hollow']/rho['atom']:.4f}")
print(f"Dirac estimate/LDOS at atom: {dirac_estimate(fermi)/rho['atom']:.4f}")
print(f"LDOS decay rate at atom: {decay_rate/NM:.2f} 1/nm")
print(f"twice decay constant at K: {2*kappa_K/NM:.2f} 1/nm")
print(f"constant-current corrugation: {(height-z_hollow)*NM:.4f} nm")
print(f"G/G0 at atom: {transmission:.3e}")
print(f"conductance at atom: {conductance*1e12:.3f} pS")
print(f"current at atom: {current*1e12:.4f} pA")
print(f"LDOS window change, +bias: {100*plus:.2f} %")
print(f"LDOS window change, -bias: {100*minus:.2f} %")
print(f"LDOS thermal change, 5 K: {100*thermal_change(temp_low):.4f} %")
print(f"LDOS thermal change, 300 K: {100*thermal_change(temp_room):.2f} %")
print(f"LDOS change, barrier raised V/2: {100*tilt:.2f} %")
print(f"free gap for image estimate: {free_gap*NM:.3f} nm")
print(f"midgap image lowering: {image*HA:.2f} eV")
print(f"current factor, uniform midgap lowering: {image_gain:.2f}")
print(f"pz/s tip signal at atom, equal B: {p_gain:.2f}")
print(f"zone-centre/K tail gain: {centre_gain:.1f}")
print(f"assumed phonon energy: {phonon*HA*1e3:.0f} meV")
for temp in (temp_low, temp_room):
    occupation = 1 / np.expm1(phonon / (KB * temp))
    print(f"phonon occupation, {temp:.0f} K: {occupation:.2e}")
print(f"surface integral deviation, s tip: {dev_s:.1e}")
print(f"surface integral deviation, pz tip: {dev_p:.1e}")
print(f"exact splitting / 2|M|: {split_ratio:.6f}")
print(f"golden rule / exact transmission: {golden_ratio:.6f}")
print(f"zone sum / contour LDOS: {zone_ratio:.6f}")
print(f"grid B / formula B: {B_grid/B:.6f}")
print("checks complete")
```

It prints:

```
work function: 4.50 eV
Fermi level above Dirac point: 0.30 eV
hopping: 2.70 eV
lattice constant: 0.246 nm
Slater exponent: 1.625 1/bohr
tip-centre height: 0.50 nm
tip-well radius: 0.15 nm
tip-level full width: 4.0 eV
bias: 20 mV
temperature: 5 K
kappa: 10.87 1/nm
K wave vector: 17.03 1/nm
decay constant at K: 20.20 1/nm
band velocity times hbar: 0.575 eV nm
vacuum joining height: 0.121 nm
tip-well wave number q: 14.71 1/nm
tip-well depth: 12.75 eV
tip amplitude B: 0.7660 bohr^-1/2
tip density at E_F: 0.1592 1/eV
LDOS per spin, atom: 6.453e-08 1/(eV nm^3)
LDOS per spin, bond: 5.749e-08 1/(eV nm^3)
LDOS per spin, hollow: 1.664e-09 1/(eV nm^3)
LDOS ratio bond/atom: 0.8908
LDOS ratio hollow/atom: 0.0258
Dirac estimate/LDOS at atom: 1.2218
LDOS decay rate at atom: 40.81 1/nm
twice decay constant at K: 40.40 1/nm
constant-current corrugation: 0.1018 nm
G/G0 at atom: 1.031e-06
conductance at atom: 79.848 pS
current at atom: 1.5970 pA
LDOS window change, +bias: 3.19 %
LDOS window change, -bias: -3.19 %
LDOS thermal change, 5 K: -0.0000 %
LDOS thermal change, 300 K: -0.07 %
LDOS change, barrier raised V/2: -0.49 %
free gap for image estimate: 0.229 nm
midgap image lowering: 4.37 eV
current factor, uniform midgap lowering: 4.07
pz/s tip signal at atom, equal B: 3.52
zone-centre/K tail gain: 1172.7
assumed phonon energy: 60 meV
phonon occupation, 5 K: 3.33e-61
phonon occupation, 300 K: 1.09e-01
surface integral deviation, s tip: 7.9e-07
surface integral deviation, pz tip: 5.9e-07
exact splitting / 2|M|: 1.000025
golden rule / exact transmission: 1.000161
zone sum / contour LDOS: 1.000000
grid B / formula B: 0.999985
checks complete
```
